\section*{Closing the path: straightness and the averaged variance}

\subsection*{The model}

Let $p(\mathbf r)$ be the fractional deviation of the delay per unit length at position $\mathbf r$ on a die. Over an ensemble of dies, take $p$ to have zero mean and the covariance
\begin{equation}
\langle p(\mathbf r)\,p(\mathbf r')\rangle=s^2e^{-r/\ell},\qquad r=|\mathbf r-\mathbf r'|,
\end{equation}
where $s$ is the standard deviation at a point and $\ell$ is the correlation length. The same covariance is taken to hold inside logic blocks and across their boundaries.

A distributed ring oscillator has its stages spread along a path $\mathbf r(u)$, with arc length $u$ running from $0$ to $L$. Treat the stages as a continuum with uniform nominal delay per unit length, and let rising and falling edges see the same $p$. With nominal period $T_0$, the period is
\begin{equation}
T=T_0(1+\bar p),\qquad \bar p=\frac1L\int_0^L p(\mathbf r(u))\,du .
\end{equation}
Its standard deviation is $\sigma_T=T_0\sqrt V$, where
\begin{equation}\label{eq:general}
V=\langle\bar p^{\,2}\rangle=\frac{s^2}{L^2}\int_0^L\!\!\int_0^L
\exp\!\left(-\frac{|\mathbf r(u)-\mathbf r(u')|}{\ell}\right)du\,du' .
\end{equation}

\subsection*{Where straightness enters}

\paragraph{Predict.} Equation~\eqref{eq:general} holds for a path of any shape. Which quantity in it does the assumption of a straight path fix?

\paragraph{Answer.} It fixes the distance in the plane, making it equal to the separation along the path, $w=|u-u'|$. Pairs with separation between $w$ and $w+dw$ occupy an area $2(L-w)\,dw$ of the integration square. With $x=L/\ell$,
\begin{equation}\label{eq:line}
V_{\rm line}=\frac{2s^2}{L^2}\int_0^L(L-w)\,e^{-w/\ell}\,dw
=\frac{2s^2}{x^2}\left(x-1+e^{-x}\right).
\end{equation}
This tends to $s^2$ for $x\to0$ and approaches $2s^2\ell/L$ for large $x$. The substitution $r=w$ is the single step that used straightness, and stages laid around a closed loop violate it.

\paragraph{Predict.} Bend the path while keeping its length. Does the variance rise or fall, or does the answer depend on the shape?

\paragraph{Answer.} A chord cannot be longer than the arc it spans, so $r\le w$. The covariance decreases with distance, so no value of the integrand in Eq.~\eqref{eq:general} falls. Hence $V\ge V_{\rm line}$ for every shape: the straight-path formula is a lower bound.

\subsection*{Dropping the assumption}

Keep the other premises and lay the oscillator on a circle of circumference $L$. The chord between points separated by arc length $w$ is
\begin{equation}
r(w)=\frac{L}{\pi}\sin\frac{\pi w}{L},\qquad 0\le w\le L .
\end{equation}
It depends on $w$ alone, so the weight $2(L-w)$ still applies. Because $r(L-w)=r(w)$, we may average the integral with its image under $w\to L-w$, which replaces that weight by the constant $L$. The two halves of the range then contribute equally, and $\theta=\pi w/L$ gives
\begin{equation}\label{eq:ring}
V_{\rm ring}=\frac{2s^2}{L}\int_0^{L/2}e^{-r(w)/\ell}\,dw
=\frac{2s^2}{\pi}\int_0^{\pi/2}\exp\!\left(-\frac{x}{\pi}\sin\theta\right)d\theta .
\end{equation}
Define the relative correction as $\delta=V_{\rm ring}/V_{\rm line}-1$.

\paragraph{Predict.} Two things have changed: the ends have been joined, and the path is curved everywhere. For $L\gg\ell$, which change supplies the leading term of $\delta$, and with what power of $\ell/L$?

\paragraph{Answer, first part: the joint.} Separate the two effects by an intermediate step in which distance is measured along the shorter arc, $\min(w,L-w)$. Putting $w$ in place of $r(w)$ in the first integral of Eq.~\eqref{eq:ring} gives
\begin{equation}
V_{\rm join}=\frac{2s^2}{x}\left(1-e^{-x/2}\right).
\end{equation}
Since $r\le\min(w,L-w)\le w$, the three variances are ordered as $V_{\rm line}\le V_{\rm join}\le V_{\rm ring}$. Subtracting Eq.~\eqref{eq:line},
\begin{equation}\label{eq:joint}
V_{\rm join}-V_{\rm line}=\frac{2s^2}{x^2}\left(1-e^{-x}-x\,e^{-x/2}\right),
\end{equation}
which approaches $2s^2/x^2$ for large $x$. This limit counts the pairs that straddle the joint. Points at distances $a$ and $b$ on opposite sides of it have covariance $s^2e^{-(a+b)/\ell}$. Integrating over positive $a$ and $b$ gives $s^2\ell^2$, and the two orderings of the pair, divided by $L^2$, give $2s^2/x^2$. Relative to the leading variance $2s^2/x$, the joint adds $1/x$.

\paragraph{Answer, second part: the curvature.} Change the variable in Eq.~\eqref{eq:ring} to $v=r/\ell=(x/\pi)\sin\theta$:
\begin{equation}
V_{\rm ring}=\frac{2s^2}{x}\int_0^{x/\pi}\frac{e^{-v}\,dv}{\sqrt{1-\pi^2v^2/x^2}} .
\end{equation}
The factor multiplying $e^{-v}$ is integrable and has a power series in $v/x$ about zero, beginning $1+\pi^2v^2/(2x^2)$. Watson's lemma therefore gives the large-$x$ expansion by integrating that series term by term from zero to infinity. Using $\int_0^\infty v^2e^{-v}\,dv=2$,
\begin{equation}\label{eq:curve}
V_{\rm ring}=\frac{2s^2}{x}\left[1+\frac{\pi^2}{x^2}+O(x^{-4})\right].
\end{equation}
In terms of the curvature $\kappa=2\pi/L$, the term $\pi^2/x^2$ equals $(\kappa\ell)^2/4$. It is of second order because a short chord falls below its arc by $\kappa^2w^3/24$ at leading order, with no term linear in $\kappa$.

Now divide Eq.~\eqref{eq:curve} by Eq.~\eqref{eq:line}, which is $(2s^2/x)(1-1/x)$ apart from an exponentially decaying term:
\begin{equation}\label{eq:delta}
\boxed{\;\delta=\frac{\ell}{L}+\left(1+\pi^2\right)\frac{\ell^2}{L^2}+O\!\left(\frac{\ell^3}{L^3}\right)\;}
\end{equation}
The first correction is $\ell/L$, and it comes from the joint. Curvature enters one order later, but with the coefficient $\pi^2$, so the terms $1/x$ and $\pi^2/x^2$ are equal at $x=\pi^2$. Equation~\eqref{eq:delta} applies to a uniformly sampled circle with $L\gg\ell$, while Eq.~\eqref{eq:ring} holds for that circle at any $x$.

\subsection*{The size of the correction}

Take a model oscillator with the assumed values $L=4$~mm, $\ell=0.2$~mm, $s=4$\,\% and $T_0=10$~ns. Its diameter is $1.27$~mm, which spans $3.2$ logic blocks of assumed width $0.4$~mm. Here $x=20$, and all the results below belong to this model.

\paragraph{Predict.} Estimate $\delta$ from Eq.~\eqref{eq:delta}. By what fraction does $\sigma_T$ change?

\paragraph{Answer.} The first term gives $5.0$\,\%, and the two terms together give $7.7$\,\%. Numerical integration of Eq.~\eqref{eq:ring} yields $V_{\rm ring}/s^2=0.1032$, against $V_{\rm line}/s^2=0.09500$, so that $\delta=8.6$\,\%. Of this, the joint supplies $5.3$ percentage points by Eq.~\eqref{eq:joint}, and curvature supplies the smaller remainder of $3.4$ points.

The spread of the period is multiplied by $\sqrt{1+\delta}$. It rises from $123$~ps to $128$~ps, an increase of $4.2$\,\%, about half of $\delta$.

\paragraph{Predict.} The terms of Eq.~\eqref{eq:delta} grow with $\ell$. Does the correction keep growing as the correlation length increases at fixed $L$?

\paragraph{Answer.} It does not. For small $x$, expanding the exponential in Eq.~\eqref{eq:general} gives $V=s^2[1-\bar r/\ell+O(x^2)]$, where $\bar r$ is the mean distance between two points of the path. Averaging $w$ with the weight $2(L-w)/L^2$ gives $\bar r=L/3$ for the line, and averaging the chord gives $\bar r=2L/\pi^2$ for the circle. Therefore
\begin{equation}
\delta=\left(\frac13-\frac{2}{\pi^2}\right)x+O(x^2).
\end{equation}
The correction vanishes at both extremes of $x$ and is positive between them, so it has a maximum. The table follows it for the same ring over several assumed correlation lengths.

\begin{center}
\begin{tabular}{ccccc}
\hline
$\ell$ (mm) & $x$ & First term (\%) & Two terms (\%) & $\delta$ by integration (\%)\\
\hline
0.1 & 40.0 & 2.5 & 3.2 & 3.2\\
0.2 & 20.0 & 5.0 & 7.7 & 8.6\\
0.4 & 10.0 & 10.0 & 20.9 & 21.2\\
0.8 & 5.0 & 20.0 & 63.5 & 28.5\\
2 & 2.0 & 50.0 & 321.7 & 19.8\\
\hline
\end{tabular}
\end{center}

In the last two rows the two-term expansion exceeds the integrated value by more than a factor of two, so these cases need Eq.~\eqref{eq:ring}. The largest tabulated correction occurs at $\ell=0.8$~mm, where the diameter is $1.6$ correlation lengths. There the ring's variance exceeds the straight-path value by $28.5$\,\%, and the spread of its period by $13.4$\,\%.